# Boron energy and depth after a BF2 ion breaks up

## Problem

A singly charged $\mathrm{BF_2}$ ion, made of $^{11}\mathrm B$ and two $^{19}\mathrm F$ atoms, reaches a solid target with kinetic energy $E=49$ keV. It breaks up at the surface, and all three fragments keep the velocity of the ion.

(a) With what energy does the boron enter the target? Why does this energy, and not 49 keV, set its range?

(b) In the target, boron loses energy along its path $x$ according to

$$-\frac{dE'}{dx}=S_n+k\sqrt{E'},$$

where $E'$ is its energy at that point. The constant $S_n$ describes energy given to target atoms (nuclear stopping). The second term describes energy given to electrons, modelled as a drag proportional to speed. Find the total path length $R$ for $S_n=85$ eV/nm and $k=0.70\ \sqrt{\mathrm{eV}}$/nm. How much energy goes into each channel?

(c) Is $R$ the depth at which the boron stops?

Use mass numbers for the masses. The parameters are round values in the rough regime of silicon: atomic number 14, mass 28 u and 50 atoms/nm³.

## Hints

1. Write the kinetic energy of the whole ion and that of the boron atom with the same speed $V$, then divide.
2. After the breakup, ask what the boron's further motion depends on. Does the former energy of the molecule still appear?
3. For the path length, separate $dE'$ and $dx$. The substitution $s=\sqrt{E'}$ removes the square root.
4. The nuclear loss per unit length is constant, so its total needs no second integral.
5. Depth counts displacement along the surface normal. Path length counts every segment, whatever its direction.

## Solution

### (a) The energy of the boron

Let $m_B$ and $m_F$ be the atomic masses and $M=m_B+2m_F$ the mass of the ion. Before breakup all its atoms move together at speed $V$, apart from internal motion, which is neglected here. Hence

$$E=\tfrac12 MV^2 .$$

After breakup the boron has the same speed, so

$$E_B=\tfrac12 m_BV^2=\frac{m_B}{M}\left(\tfrac12 MV^2\right)=\frac{m_B}{m_B+2m_F}\,E .$$

With the mass numbers,

$$E_B=\frac{11}{11+2\times19}\times49\ \text{keV}=\frac{11}{49}\times49\ \text{keV}=11\ \text{keV}.$$

Each fluorine carries $(19/49)\times49=19$ keV, and the sum $11+19+19=49$ keV accounts for all the energy. The common speed is $V=\sqrt{2E/M}=4.39\times10^5$ m/s. Isotope masses in place of mass numbers give 11.008 keV, a change of less than 0.1%.

Equal velocities do not mean equal energies. A share of one third each, 16.33 keV, would make boron faster than fluorine, against the assumption.

Once the fragments slow down independently, the boron's motion depends on its nuclear charge, mass, velocity and direction, and on the target. A boron atom implanted by itself at 11 keV in the same direction starts with the same values. If the fragment's initial charge state has a negligible effect on its stopping, the two have the same distribution of depths. This is the sense in which 11 keV sets the range: it fixes a distribution, and individual ions still stop at different depths because their collisions differ.

The result also requires the ion to gain its full energy before it breaks up. Suppose instead that it breaks up with energy $E_1$, ahead of a last gap that would have changed the energy of the intact ion by $\Delta$, so that $E=E_1+\Delta$. A neutral boron fragment gains nothing in the gap and arrives with

$$E_B'=\frac{m_B}{M}E_1=\frac{m_B}{M}(E-\Delta).$$

If the gap decelerates the ion, $\Delta<0$ and this boron enters with more than $(m_B/M)E$. If the boron fragment carries the single positive charge, it receives the whole change $\Delta$ and arrives with $(m_B/M)E_1+\Delta$, provided this is positive. For $E=49$ keV it equals $11\ \text{keV}+(38/49)\Delta$, so a gap with $\Delta$ below about $-14$ keV turns the boron back. Neither value equals $(m_B/M)E$ unless $\Delta=0$.

### (b) Path length and energy losses

Separating the variables gives $dx=-dE'/(S_n+k\sqrt{E'})$. The energy falls from $E_B$ to zero while $x$ grows from zero to $R$. Reversing the limits removes the minus sign:

$$R=\int_0^{E_B}\frac{dE'}{S_n+k\sqrt{E'}} .$$

Set $s=\sqrt{E'}$, so $E'=s^2$ and $dE'=2s\,ds$, and write $s_B=\sqrt{E_B}$. Then

$$R=\int_0^{s_B}\frac{2s\,ds}{S_n+ks}.$$

Since $ks=(S_n+ks)-S_n$, the integrand splits as

$$\frac{2s}{S_n+ks}=\frac2k\left(1-\frac{S_n}{S_n+ks}\right).$$

The second term integrates to a logarithm, because $\int ds/(S_n+ks)=(1/k)\ln(S_n+ks)$. Therefore

$$R=\frac2k\left[s_B-\frac{S_n}{k}\ln\left(1+\frac{ks_B}{S_n}\right)\right].$$

For $E_B=11\,000$ eV, $s_B=104.88\ \sqrt{\mathrm{eV}}$. The dimensionless ratio

$$q=\frac{ks_B}{S_n}=\frac{0.70\times104.88}{85}=0.8637$$

compares electronic with nuclear stopping at entry. With $S_n/k=121.43\ \sqrt{\mathrm{eV}}$ and $\ln(1.8637)=0.6226$,

$$R=\frac{2}{0.70}\left(104.88-121.43\times0.6226\right)\ \text{nm}=83.7\ \text{nm}.$$

The nuclear loss is the constant $S_n$ times the path length:

$$S_nR=85\ \text{eV/nm}\times83.7\ \text{nm}=7.11\ \text{keV}.$$

The remaining $11-7.11=3.89$ keV goes to electrons. At entry the two rates are similar, 85 and 73.4 eV/nm. The electronic rate then falls with the speed while the nuclear rate stays constant, so nuclear stopping takes the larger part.

The low-energy limit checks the formula. In terms of $q$,

$$R=\frac{2S_n}{k^2}\left[q-\ln(1+q)\right].$$

For small $q$, $\ln(1+q)=q-q^2/2+q^3/3-\dots$. The linear terms cancel, and $q^2=k^2E_B/S_n^2$ gives

$$R=\frac{2S_n}{k^2}\left(\frac{q^2}{2}-\frac{q^3}{3}+\dots\right)=\frac{E_B}{S_n}\left(1-\frac{2q}{3}+\dots\right).$$

The leading term is the path under a constant force $S_n$. Electronic stopping shortens it, as it should. Here $q$ is not small, so the full formula is needed.

The energy share matters for the result. An entry energy of 16.33 keV in the same formula would give 115.7 nm, 38% more than the correct 83.7 nm.

### (c) From path length to depth

$R$ is not the depth. If the direction of motion makes an angle $\alpha$ with the inward normal, a path element $dx$ adds $\cos\alpha\,dx$ to the depth. Since $\cos\alpha\le1$, the final depth cannot exceed the path length, and each deflection away from the normal reduces the gain.

The size of the reduction requires the collisions themselves. They can be simulated one at a time for a target with randomly placed atoms. With atomic density $n$, the boron meets one atom after each free path $\lambda=n^{-1/3}=0.2714$ nm. The impact parameter $p$ is chosen at random, uniformly over a disc of radius $p_{\max}$. One atom per collision volume requires $\pi p_{\max}^2\lambda=1/n$, which gives $p_{\max}=0.1531$ nm.

Let $m_t$ be the mass of a target atom and $E_c=E'm_t/(m_B+m_t)$ the energy of relative motion. Classical mechanics gives the deflection in the centre-of-mass frame,

$$\theta=\pi-2p\int_{r_0}^{\infty}\frac{dr}{r^2\sqrt{1-U(r)/E_c-p^2/r^2}},$$

where $r_0$ is the distance of closest approach, at which the square root vanishes. The interaction $U(r)$ is taken as the universal screened Coulomb potential (Ziegler–Biersack–Littmark), with screening length 0.01427 nm for this pair.

The energy transfer follows from the velocities. For boron speed $v$, the centre of mass moves at $v_c=m_Bv/(m_B+m_t)$. The target atom, initially at rest, has speed $v_c$ in the centre-of-mass frame. The collision turns that velocity through $\theta$, which changes it by $2v_c\sin(\theta/2)$. This change is the atom's final laboratory speed, so it receives

$$T=\tfrac12m_t\left(2v_c\sin\tfrac\theta2\right)^2=\frac{4m_Bm_t}{(m_B+m_t)^2}\,E'\sin^2\tfrac\theta2 .$$

The boron has speed $v_t=m_tv/(m_B+m_t)$ in the centre-of-mass frame. Adding $v_c$ along the incident direction gives its laboratory deflection $\psi$:

$$\tan\psi=\frac{v_t\sin\theta}{v_t\cos\theta+v_c}=\frac{\sin\theta}{\cos\theta+m_B/m_t}.$$

The azimuth of the deflection is random. Between collisions the boron loses $k\sqrt{E'}\,\lambda$ to electrons, and it is counted as stopped below 15 eV.

For 6000 boron ions entering at 11 keV along the normal, the simulation gives:

- mean path length: 85.9 nm;
- mean depth: 49.4 nm, with a statistical standard error of 0.3 nm;
- standard deviation of the depth: 23.1 nm;
- reflected ions: 3.5%.

The averages refer to ions that stop inside the target. They are good to about 1 nm: the mean path runs from 85.0 to 86.5 nm as the stopping energy goes from 50 to 5 eV, and a larger $p_{\max}$ of 0.22 nm with a correspondingly shorter free path leaves the mean depth within about 1 nm of 49.4 nm. The mean depth is 58% of the mean path, so deflection is too large to ignore. The standard deviation is nearly half the mean depth, which is why one number cannot describe where the boron lies.

The simulation also shows how good the constant $S_n$ is. Averaging $T$ over impact parameters and dividing by $\lambda$ gives nuclear stopping of 81.1, 89.4 and 77.6 eV/nm at 1, 3 and 11 keV. These values lie within 9% of 85 eV/nm, and the simple path length is about 3% below the simulated mean. The constant fails outside this range: nuclear stopping falls to about 61 eV/nm at 300 eV and 42 eV/nm at 100 eV, where little path remains, and to about 45 eV/nm at 49 keV.

If boron entered with all 49 keV, the simulated mean depth in the same target and with the same $k$ would be 206 nm, about four times the value the same model gives at 11 keV.

### How this compares with a real implant

The target parameters above are in the rough regime of silicon. The electronic coefficient is uncertain: raising $k$ by 20%, with everything else fixed, lowers the simulated mean depth from 49.4 to 47.5 nm. The value 0.70 is close to the Lindhard–Scharff estimate, 0.65, and boron in silicon is usually described with a larger coefficient, near 1. With $k=1.0$ the mean depth is about 45 nm at 11 keV and about 170 nm at 49 keV, so the depths above are model values and probably too large for silicon. A further departure comes from crystal order, since the simulation places atoms at random. In a crystal, some boron can travel along open channels and stop much deeper, as the second variation shows.

Independent slowing is also an approximation. The two fluorines share 38 keV. With a rough displacement energy of 15 eV, energy conservation allows them to displace at most $38\,000/15\approx2530$ atoms. Spread over a cube whose side is half the mean boron depth, this is at most 0.34% of the atoms there. The simulated boron meets about $85.9/0.2714\approx320$ atoms along its path. If the damage were spread evenly through the cube, about one of them would have been displaced by its partners. This is a rough estimate and not a bound, because the damage is not spread evenly. Over roughly the first 10 nm the boron typically stays within 1 to 2 nm of a fluorine track, and the local displaced fraction can be far above the average. Over the next 10 nm the tracks drift several nanometres apart, and deeper they are well separated, so most of the boron's collisions are unaffected.

Damage from many ions does accumulate. In a crystal, the fluorine can therefore change the channelling of boron that arrives later. A $\mathrm{BF_2}$ implant and an 11 keV boron implant of equal boron dose then need not have the same deep tail, although the boron enters with the same energy.

## Variation 1: the fragments are pushed apart

*Suppose that breakup releases $Q=5$ eV as kinetic energy of the fragments in the frame of the ion. How far can the boron energy move from 11 keV?*

In that frame the total momentum is zero. If boron has momentum of magnitude $P$, the fluorines together have the same magnitude. For fixed total momentum, their kinetic energy is least when they move together, and is then $P^2/(4m_F)$. With boron recoil energy $e_B=P^2/(2m_B)$,

$$Q\ge\frac{P^2}{2m_B}+\frac{P^2}{4m_F}=e_B\left(1+\frac{m_B}{2m_F}\right)=e_B\,\frac{M}{2m_F}.$$

Thus $e_B\le Q(2m_F/M)=5\times38/49=3.88$ eV. This is an upper bound, reached only if both fluorines leave together on one side. The $\mathrm{BF_2^+}$ ion is linear with boron in the middle, so a symmetric breakup leaves the boron at rest in this frame, and a breakup into BF and F gives it only $5\times(19/49)\times(11/30)=0.71$ eV.

Let the recoil velocity have magnitude $w$ and make an angle $\beta$ with the beam. The laboratory energy is

$$\tfrac12m_B\left(V^2+w^2+2Vw\cos\beta\right)=E_B+e_B+2\sqrt{E_Be_B}\cos\beta,$$

because $V=\sqrt{2E_B/m_B}$ and $w=\sqrt{2e_B/m_B}$ give $m_BVw=2\sqrt{E_Be_B}$. The largest cross term is

$$2\sqrt{11\,000\times3.88}\ \text{eV}=413\ \text{eV},$$

or 3.8% of $E_B$. For $e_B=0.71$ eV the cross term is at most 177 eV. A few electronvolts can matter at this level because the recoil velocity adds to a much larger beam velocity. For randomly oriented breakups the cross term averages to zero, so the mean boron energy rises by no more than 3.88 eV.

The effect on the path follows from the integral for $R$, whose derivative with respect to its upper limit is $dR/dE_B=1/(S_n+k\sqrt{E_B})$. At entry the total stopping is 158.4 eV/nm, so the largest cross term changes the path by $413/158.4=2.6$ nm. This is small beside the 23.1 nm spread in depth.

## Variation 2: a channelled boron ion

*In a crystal, a boron ion moves along an open channel and avoids close collisions. Estimate its path length by setting $S_n=0$ with $k$ unchanged.*

The integral reduces to

$$R_{\rm ch}=\int_0^{E_B}\frac{dE'}{k\sqrt{E'}}=\frac{2\sqrt{E_B}}{k}=\frac{2\times104.88}{0.70}\ \text{nm}=300\ \text{nm}.$$

The general formula has the same limit, since $(S_n/k)\ln(1+ks_B/S_n)$ tends to zero as $S_n\to0$: the factor $S_n$ vanishes faster than the logarithm grows.

An ion that stays in a channel along the normal moves nearly straight, so this path is also roughly its depth. It is about six times the mean depth in the random target. Real channelled ions can be scattered out of the channel, and their electronic stopping may differ from the value assumed here. The 300 nm is therefore an estimate of how far a deep tail could reach in this model, not a prediction of the mean depth. It scales as $1/k$: with $k=1.0$, nearer the value used for silicon, it is 210 nm. The entry energy is still 11 keV; what has changed is the target seen by the ion.

The numerical output below lists the main values used here.

## Computed results

```
ion energy: 49.0 keV
mass numbers B, F, BF2: 11, 19, 49
common speed: 4.3928e+05 m/s
boron share of energy: 0.22449
boron energy: 11.000 keV
energy of each fluorine: 19.000 keV
isotope masses B, F: 11.0093, 18.9984 u
boron energy with isotope masses: 11.0079 keV
wrong equal-energy share: 16.33 keV
target Z, mass: 14, 28 u
target density: 50 atoms/nm^3
model nuclear stopping S_n: 85.0 eV/nm
electronic coefficient k: 0.70 sqrt(eV)/nm
sqrt of boron energy: 104.88 sqrt(eV)
ratio k*sqrt(E_B)/S_n: 0.8637
electronic stopping at entry: 73.4 eV/nm
total stopping at entry: 158.4 eV/nm
boron path length, formula: 83.7 nm
nuclear energy loss: 7.11 keV
electronic energy loss: 3.89 keV
path for wrong equal share: 115.7 nm
computed nuclear stopping at 1 keV: 81.1 eV/nm
computed nuclear stopping at 3 keV: 89.4 eV/nm
computed nuclear stopping at 11 keV: 77.6 eV/nm
screening length: 0.01427 nm
simulation free path: 0.2714 nm
largest impact parameter: 0.1531 nm
simulation stop energy: 15 eV
simulated boron ions: 6000
simulated mean path: 85.9 nm
simulated mean depth: 49.4 nm
standard error of mean depth: 0.30 nm
depth spread (standard deviation): 23.1 nm
reflected fraction: 3.5 %
mean depth if boron had 49 keV: 206 nm
mean depth with k 20 % larger: 47.5 nm
assumed breakup release Q: 5.0 eV
largest boron recoil energy: 3.88 eV
largest cross term in boron energy: 413 eV
path change from that term: 2.6 nm
channelled path limit: 300 nm
rough displacement energy: 15 eV
bound on atoms displaced by F: 2533
atoms in cube of half mean depth: 7.54e+05
average displaced fraction: 0.34 %
```
